# Time times emission current as a map of trap density

**Q.** You pulse a capacitor to fill its traps, hold the temperature fixed, and record the emission current $I(t)$. Then you plot $tI$ against $\ln t$ and see peaks. The current has no peaks. Have you not made them by multiplying by $t$?

**A.** The current indeed has none. Suppose each filled trap empties with a constant probability per unit time $1/\tau$, independently of the others and without recapture. The number $n$ of filled traps per unit area obeys
$$\frac{dn}{dt}=-\frac{n}{\tau},\qquad n(t)=N e^{-t/\tau}.$$
If all $N$ electrons together send a charge $Q$ through the external circuit, the charge passed by time $t$ and its rate are
$$Q_{\rm out}(t)=Q\left(1-e^{-t/\tau}\right),\qquad I(t)=\frac{Q}{\tau}e^{-t/\tau}.$$
I take $I$ as a magnitude. It falls steadily, and so does any sum of such terms.

The factor $t$ changes the question being asked. Since $d\ln t=dt/t$,
$$tI=t\,\frac{dQ_{\rm out}}{dt}=\frac{dQ_{\rm out}}{d\ln t}.$$
The current is charge per second; $tI$ is charge per unit of logarithmic time. Lifetimes that depend exponentially on energy spread over many decades, so the second density is the useful one. The area under $tI$ against $\ln t$ is the charge passed through the external circuit, so for this one set of traps it equals $Q$ whatever the lifetime.

**Q.** Where does the peak of one level fall?

**A.** Differentiate:
$$\frac{d(tI)}{dt}=\frac{Q}{\tau}\frac{d}{dt}\left(te^{-t/\tau}\right)=\frac{Q}{\tau}\left(1-\frac{t}{\tau}\right)e^{-t/\tau}.$$
This is positive for $t<\tau$ and negative for $t>\tau$. There is therefore one maximum, at $t=\tau$, and its height is
$$(tI)_{\max}=\frac{Q}{e},$$
where $e$ is the base of natural logarithms. The position gives the lifetime and the height gives the charge.

**Q.** You have hidden the device in $Q$. An electron leaving an interface state need not deliver a whole charge to the external circuit.

**A.** It does not. Take an n-type MOS capacitor in depletion, with band bending $\psi$, donor density $N_D$, depletion width $W$ and silicon permittivity $\varepsilon$. All charges and capacitances here are per unit area. Measure the interface charge $Q_{it}$ from the state with all traps full, so that emission of electrons makes it grow. With a constant offset absorbed in the voltage, the magnitude of the gate voltage is
$$V=\psi+\frac{qN_DW+Q_{it}}{C_{ox}},\qquad \psi=\frac{qN_DW^2}{2\varepsilon}.$$
The second relation gives $d\psi=(qN_DW/\varepsilon)\,dW$, so $d(qN_DW)=(\varepsilon/W)\,d\psi=C_D\,d\psi$. At fixed $V$,
$$0=d\psi+\frac{C_D\,d\psi+dQ_{it}}{C_{ox}}\quad\Rightarrow\quad d\psi=-\frac{dQ_{it}}{C_{ox}+C_D}.$$
Up to a constant, the gate charge has magnitude $C_{ox}(V-\psi)$. Its change is $-C_{ox}\,d\psi$, hence
$$dQ_{\rm gate}=\alpha\,dQ_{it},\qquad \alpha=\frac{C_{ox}}{C_{ox}+C_D}.$$
For area $A$, then, $Q=\alpha qAN$. This treats $\alpha$ as constant, which needs the emitted charge to change $\psi$ little, and it takes the electron's transit through the depletion layer as instantaneous compared with $\tau$.

**Q.** One level is easy. Interface states fill the gap continuously. Why should overlapping exponentials give back a density?

**A.** Let $z=\ln\tau$, and let $g(z)\,dz$ be the terminal charge from traps with $z$ in $dz$. Adding the single-level results gives
$$tI=\int g(z)\,\frac{t}{\tau}e^{-t/\tau}\,dz .$$
Put $u=\ln(t/\tau)=\ln t-z$. Then $t/\tau=e^u$ and
$$tI=\int_{-\infty}^{\infty} g(\ln t-u)\,K(u)\,du,\qquad K(u)=e^{u-e^u}.$$
So the plot is $g$ seen through a window $K$ of fixed shape. To find its area and moments, set $x=e^u$, $du=dx/x$:
$$\int K(u)e^{su}\,du=\int_0^\infty x^{s}e^{-x}\,dx=\Gamma(1+s),\qquad s>-1.$$
At $s=0$ the area is 1. The logarithm of this function generates the mean and variance as its first and second derivatives at $s=0$. From the product form of the gamma function,
$$\ln\Gamma(1+s)=-\gamma s+\sum_{n=1}^\infty\left[\frac{s}{n}-\ln\left(1+\frac{s}{n}\right)\right],$$
the first derivative at zero is $-\gamma$, because each bracket contributes $1/n-1/n=0$. The second is $\sum 1/n^2=\pi^2/6$. Here $\gamma=0.5772$ is Euler's constant.

**Q.** The window peaks at $u=0$, yet its mean is $-\gamma$. At which lifetime am I reading the density?

**A.** For a smooth density, at the mean. Since $z=\ln t-u$, the mean of $z$ is $\bar z=\ln t+\gamma$. Expand $g$ about it with Taylor's remainder:
$$g(z)=g(\bar z)+g'(\bar z)(z-\bar z)+\tfrac12 g''(\xi)(z-\bar z)^2,$$
with $\xi$ between $z$ and $\bar z$. Averaging over the window removes the linear term, and the variance bounds the last one:
$$\left|\,tI-g(\ln t+\gamma)\right|\le\frac{\pi^2}{12}\max|g''|.$$
A constant or linear $g$ is thus returned without error. Assigning the reading to $\ln t$ instead leaves a first-order error $\gamma g'$.

The offset comes from the shape of the window. Traps with $\tau\ll t$ are cut off by $e^{-t/\tau}$, but traps with $\tau\gg t$ fade only as $t/\tau$, so slow traps weigh more. There is no conflict with the single level: its peak marks the mode of the window, at $t=\tau$, while a smooth density is read at the mean.

**Q.** I want a density in energy, not in the logarithm of a lifetime.

**A.** Let $E$ be the depth of a state below the conduction band. In equilibrium, capture balances emission. With capture cross-section $\sigma$, thermal velocity $v$, free-electron density $n_c=N_ce^{-(E_c-E_F)/kT}$ and occupation $f$,
$$\sigma v n_c(1-f)=\frac{f}{\tau},\qquad \frac{f}{1-f}=e^{(E_F-E_c+E)/kT}.$$
Dividing out $f$, the Fermi energy cancels:
$$\frac1\tau=\nu e^{-E/kT},\qquad \nu=\sigma vN_c .$$
I have set the degeneracy factor of the state to one and assume that the same rate holds after the pulse. For constant $\nu$, $z=E/kT-\ln\nu$, so $dE=kT\,dz$. If $D(E)$ is the number of filled states per unit area and energy, $g\,dz=\alpha qAD\,dE$, and therefore
$$tI\simeq\alpha qA\,kT\,D(E^*),\qquad E^*=kT\left[\ln(\nu t)+\gamma\right].$$
Here $kT$ is in eV when $D$ is per eV. The error of the density read this way is at most $(\pi^2/12)(kT)^2\max|D''|$. If the pulse fills only a fraction $f_0(E)$, the method reads $f_0D$, and this product must vary slowly.

**Q.** "Slowly" compared with what? And what happens at the edge of a band of states?

**A.** Compared with $kT$. The full width of $K$ at half maximum, found numerically, is 2.45 in $\ln t$, or $2.45\,kT$ in energy. Structure much narrower than this comes out with nearly the width of the window.

The edge can be done in closed form. Let $D$ be constant between $E_1<E_2$, with emission rates $e_1>e_2$. With $x=t/\tau$ we have $dE=-kT\,dx/x$, so
$$tI=\alpha qAD\int_{E_1}^{E_2}xe^{-x}\,dE=\alpha qAD\,kT\int_{e_2t}^{e_1t}e^{-x}dx$$
$$=\alpha qA\,kT\,D\left(e^{-e_2t}-e^{-e_1t}\right).$$
For $1/e_1\ll t\ll1/e_2$ the bracket is 1: $tI$ is flat and the current falls as $1/t$. Outside that range the signal drops although $D$ inside the band is unchanged. The two edges must lie several $kT$ apart for a plateau to exist.

An exponential density is a second case. For $D=D_0e^{-E/w}$, write $E=kT\ln(\nu t)-kT\,u$ and $a=kT/w$. The integral is the one already found:
$$tI=\alpha qA\,kT\,D_0(\nu t)^{-a}\,\Gamma(1+a).$$
The current falls as $t^{-1-a}$. If the density instead rises with depth, $a$ is negative, and at $a\le-1$ the integral over an unlimited band diverges. At $a=-1$ all states slower than $t$ contribute equally per unit energy; for $a<-1$ the deepest ones dominate. In both cases the local reading fails, and it degrades well before that: at $a=-0.5$ the true factor is $\Gamma(1/2)=1.77$, while the density at $E^*$ gives $e^{\gamma/2}=1.33$.

**Q.** Show me numbers in which this could go wrong.

**A.** Take a silicon capacitor with 20 nm of SiO$_2$, $N_D=10^{15}$ cm$^{-3}$ and $A=0.01$ cm$^2$, at 200 K, where $kT=17.235$ meV. It is switched from accumulation to $\psi=2.00$ V. Then $C_{ox}=172.7$ and $C_D=6.44$ nF/cm$^2$, so
$$\alpha=\frac{172.7}{172.7+6.44}=0.964.$$
With $\sigma=10^{-15}$ cm$^2$, $v=1.870\times10^7$ cm/s and $N_c=1.533\times10^{19}$ cm$^{-3}$, the product is $\nu=2.867\times10^{11}$ s$^{-1}$.

The assumed states, filled from 0.10 to 0.80 eV, have
$$D(E)=10^{11}+2\times10^{12}\,e^{-E/(0.08\ \rm eV)}\ \ {\rm cm^{-2}\,eV^{-1}}.$$
The signal was computed without the window formula: the emitted charge was summed over the states, the capacitor equation was solved at fixed $V$ for each time, and the gate charge was differentiated with respect to $\ln t$. Dividing by $\alpha qA\,kT$ gives the column "read". Densities are in $10^{11}$ cm$^{-2}$ eV$^{-1}$.

| $t$ (s) | $E^*$ (eV) | $D$ at $\ln t$ | $D(E^*)$ | read |
|---|---|---|---|---|
| 0.001 | 0.346 | 1.301 | 1.266 | 1.275 |
| 0.1 | 0.425 | 1.112 | 1.099 | 1.101 |
| 10 | 0.504 | 1.041 | 1.037 | 1.037 |

At 1 s, for instance, $tI=2.826$ pC, and
$$\frac{2.826\times10^{-12}}{0.964\,(1.602\times10^{-19})(0.01)(0.017235)}=1.06\times10^{11}\ {\rm cm^{-2}\,eV^{-1}}.$$
The current there is 2.8 pA; at 1 ms it is 3.4 nA.

**Q.** At 1 ms the reading agrees with neither column.

**A.** $D(E^*)$ is 0.7% below the reading, while the density at $\ln t$ is 2.1% above it. The curved part of $D$ explains the remainder. For it $a=0.017235/0.08=0.215$ and $\Gamma(1.215)=0.914$. Its value at $\ln t$ is 0.301, so the exponential formula predicts $1+0.914\times0.301=1.275$, as read to this accuracy. Unrounded, the formula gives 1.2755 and the reading 1.2747. The difference arises because $\alpha$ falls by about 0.07% as the band bending drops, which lowers every entry of the column "read" by that fraction.

**Q.** Now add a sharp level. Can its peak survive on that background, and does it stay at $\tau$?

**A.** Put $N=10^{10}$ cm$^{-2}$ at 0.40 eV. This is an assumed level, not an identified defect. Its lifetime is
$$\tau=\frac{e^{0.40/0.017235}}{2.867\times10^{11}\ {\rm s^{-1}}}=41.9\ {\rm ms}.$$
Alone, it gives a peak at $t/\tau=1.000$ with height 5.68 pC, in agreement with $\alpha qAN/e$.

On the background the maximum is at 41.4 ms and its height is 8.67 pC. The small displacement follows from the slope of the background. Near its top, with $s=\ln(t/\tau)$, the level contributes $K(s)\simeq e^{-1}(1-s^2/2)$, because $K'=K(1-e^s)$ gives $K''(0)=-K(0)$. Divide the signal by $\alpha qA$. The background is then $kT\,D(E^*)$, whose derivative with respect to $\ln t$ is $(kT)^2D'(E^*)$. The maximum satisfies
$$-\frac{N}{e}s+(kT)^2D'=0\quad\Rightarrow\quad s=\frac{e\,(kT)^2D'}{N}.$$
This gives $-0.0120$; the computed shift is $-0.0126$. The formula is of leading order and takes the slope at one point. In energy the shift is $0.0126\,kT$, about 0.2 meV, so the peak still gives 0.400 eV. A weaker level would be displaced more, in proportion to $1/N$ as long as the shift stays small, and on a steep enough background it would leave no maximum.

**Q.** If I did not know that the level was sharp, what density would I report?

**A.** Taken as a smooth density, the level's own peak would read
$$\frac{N}{e\,kT}=\frac{10^{10}}{2.718\times0.017235}=2.1\times10^{11}\ {\rm cm^{-2}\,eV^{-1}}.$$
That number is set by the window. At this temperature the peak has a width of $2.45\,kT=42$ meV, even though the level has none. The quantity to quote is the area above the background. Integrated from 0.1 ms to 100 s, it gives $9.97\times10^9$ cm$^{-2}$, 0.3% below $N$. Most of that deficit is charge emitted before the integration began, a fraction $1-e^{-0.1/41.9}=0.24\%$.

**Q.** Your cross-section is the same at every energy. Real ones need not be.

**A.** Then the energy scale itself changes. Let $s_\nu=d\ln\nu/dE$. From $z=E/kT-\ln\nu(E)$,
$$\frac{dz}{dE}=\frac{1}{kT}-s_\nu,\qquad g=\alpha qAD\,\frac{dE}{dz}=\alpha qA\,\frac{kT\,D}{1-s_\nu kT},$$
provided $s_\nu kT<1$, so that deeper states are slower. If $\sigma$ grows tenfold over 0.2 eV of depth, $s_\nu=\ln10/0.2=11.5$ eV$^{-1}$ and $s_\nu kT=0.198$. Read with a constant $\nu$, energy intervals then shrink by the factor $1-0.198=0.802$, and dividing the signal by the plain $kT$ overstates the density by the factor $1/0.802=1.25$. A constant error in $\nu$ leaves the height alone but moves the energy: a factor of ten shifts it by $kT\ln10=40$ meV. The lifetime is read directly; the energy is only as good as the prefactor.

**Q.** How far is this model from a real oxide interface?

**A.** The floor of $10^{11}$ cm$^{-2}$ eV$^{-1}$ is a rough value for an interface without a hydrogen anneal; a good annealed one is roughly ten times lower, with a signal smaller in proportion. Besides the constant cross-section, real devices can break two assumptions noticeably.

The first is that all traps sit at the interface. A trap at depth $x$ in the oxide must also tunnel, which multiplies its lifetime by $e^{2\kappa x}$. By time $t$, emission has reached the depth at which even the shallowest filled state, at 0.10 eV, is only now emptying: $x=(E^*-0.10\ {\rm eV})/(2\kappa kT)$. For a barrier of 3.1 eV and a tunnelling mass of 0.42 electron masses, this is 1.81 nm at 1 s. Each layer up to there adds its own plateau. An assumed trap density of $10^{17}$ cm$^{-3}$ eV$^{-1}$, all filled, therefore adds
$$10^{17}\times1.81\times10^{-7}=1.8\times10^{10}\ {\rm cm^{-2}\,eV^{-1}},$$
which is 17% of the interface reading. From one curve the two contributions cannot be told apart.

The second is that the field does not change the rate. A centre left positively charged attracts the departing electron, and the field lowers that barrier. At the initial silicon surface field of 0.025 MV/cm, with bulk silicon screening, the lowering is 35 meV in the direction in which the field pulls the electron, and the rate rises by up to 7.6 times. In this estimate the level would be read too shallow by up to 35 meV; the oxide beside the centre screens less than silicon, and with the mean of the two permittivities the lowering becomes about 43 meV and the rate factor about 12. Either value exceeds the offset $\gamma kT\approx10$ meV in $E^*$. A centre left neutral has no such Coulomb barrier.

**Q.** And leakage, holes, breakdown?

**A.** Up to about 100 s they are smaller here. A steady leakage $I_L$ adds $tI_L$, which grows in proportion to $t$ and must win at long times. For an assumed bulk generation time of 10 µs it is about 1 fA, or 0.4% of the signal at 10 s and 4% at 100 s. For states emptying at 10 s, with equal cross-sections, the rate of hole emission is below $10^{-4}$ of that of electron emission, and recapture from the depleted surface is negligible. The ratio grows as emission approaches midgap, where a state emits electrons and holes in turn. This interface generation adds under 1% to the current at 100 s but about half at 1000 s, and it settles near 3 fA, above the bulk term, so the method ends short of midgap. If the traps are neutral when filled, the initial fields are 0.025 MV/cm in the silicon and 0.075 MV/cm in the oxide; traps that are negative when filled make the oxide field smaller at the same band bending. As the traps empty, the band bending falls by 0.089 V by 100 s; this voltage moves to the 20 nm oxide and raises its field to about 0.12 MV/cm. All these fields are far below rough breakdown values of 0.3 and 10 MV/cm. The remaining figures are in the numerical output.

**Q.** Given one bump in a measured curve, how would you decide whether it is a level or a broad feature?

**A.** By its width, and by repeating the run at another temperature. A level with a single lifetime has full width 2.45 in $\ln t$ at any temperature, and its peak moves as $\ln\tau=E/kT-\ln\nu$. Here $\nu$ itself grows as $T^2$ for constant $\sigma$, so the plain slope of $\ln\tau$ against $1/kT$ is $E+2kT$, or 0.434 eV for the 0.400 eV level near 200 K. A feature of fixed energy width $\Delta E\gg kT$ has width about $\Delta E/kT$ in $\ln t$, which grows on cooling. Extra width alone does not prove a spread in energy: states of one energy spread evenly over 0.3 nm of oxide depth give a width of about 3.9, and a spread in cross-section acts likewise, but such a width does not change with temperature. A bump without background cannot be narrower than 2.45 if it is a sum of independent first-order emissions with constant rates. For such a sum, $d^2\ln I/dt^2$ is the variance of $1/\tau$, weighted by each term's share of the current, so it is not negative and $\ln I$ lies above its tangents. At the maximum $t_p$ of $tI$ the slope of $\ln I$ is $-1/t_p$, hence
$$tI\ge(tI)_{\max}\,\frac{t}{t_p}\,e^{1-t/t_p}.$$
The right side is the curve of a single level with the same peak, so the measured bump is at least as wide. If an isolated bump is narrower, one of the assumptions must be given up. On a background of other traps the test is not strict, because a dip in their density beside the bump can narrow it.

## Calculated quantities

```
window: area 1.000000, mean of u -0.577216, variance 1.644934
window full width at half maximum in ln t: 2.4464
same width in energy: 42.2 meV
temperature 200 K, kT = 17.235 meV
area 0.01 cm2, oxide 20 nm, doping 1.0e+15 cm^-3
cross-section 1.0e-15 cm2, thermal velocity 1.870e+07 cm/s
masses: state density 1.08, velocity 0.26, hole 0.81
N_c = 1.533e+19 cm^-3, prefactor nu = 2.867e+11 1/s
filled states from 0.10 to 0.80 eV below band edge
D(E): floor 1.0e+11, edge term 2.0e+12 cm^-2 eV^-1
decay energy of edge term: 0.08 eV
initial band bending 2.00 V, depletion width 1.608 um
C_ox = 172.7 nF/cm2, C_D = 6.44 nF/cm2
terminal share alpha = 0.9640 (from electrostatics 0.9640)
sharp level: 1.0e+10 cm^-2 at 0.40 eV
its lifetime tau = 41.89 ms
level alone: peak at t/tau = 1.0000
level alone: peak height = 5.6818 pC
formula alpha*q*A*N/e = 5.6821 pC
smooth states only; densities in 1e11 cm^-2 eV^-1:
t (s) | E mode (eV) | E* (eV) | D(mode) | D(E*) | read | t*I (pC)
 0.001 | 0.3356 | 0.3456 | 1.3013 | 1.2661 | 1.2747 | 3.3934
 0.010 | 0.3753 | 0.3853 | 1.1835 | 1.1620 | 1.1670 | 3.1066
 0.100 | 0.4150 | 0.4249 | 1.1117 | 1.0987 | 1.1014 | 2.9320
 1.000 | 0.4547 | 0.4646 | 1.0680 | 1.0601 | 1.0615 | 2.8256
10.000 | 0.4944 | 0.5043 | 1.0414 | 1.0366 | 1.0371 | 2.7608
smooth current at 1 ms: 3393.4 pA
smooth current at 1 s: 2.8256 pA
level on background: peak at 41.36 ms
level on background: peak height 8.6666 pC
peak shift in ln t: -0.01263, formula -0.01201
energy from peak time: 0.3998 eV
level density from excess area: 9.968e+09 cm^-2
band bending at 100 s: 1.911 V
neglected effects:
cross-section, decade per 0.2 eV: density read times 1.248
prefactor wrong by 10: energy shift 39.7 meV
Poole-Frenkel lowering 35.0 meV, rate times 7.62
border traps, assumed density 1.0e+17 cm^-3 eV^-1
their depth reached at 1 s: 1.81 nm
their share of smooth reading at 1 s: 17.0 %
n_i = 4.00e+04 cm^-3, assumed generation time 10 us
bulk generation current 1.03 fA
its share of t*I at 10 s: 0.4 %
hole/electron emission ratio at 10 s level: 5.6e-05
log10 of recapture/emission ratio at 10 s level: -40
state-density mass used for velocity: 12.3 meV
spin factor 2 in rate: 11.9 meV
1 K temperature error at sharp level: 2.0 meV
silicon surface field 0.0249 MV/cm
initial oxide field 0.0746 MV/cm
```
